# Magnetic Field Effects on Radical-Pair Yields in a One-Nucleus Model: a numerical check

```python
"""Magnetic field effect on the singlet yield of a one-nucleus radical pair.

Result under test: for H = wA*SAz + wB*SBz + a*SA.I (hbar = 1), a pair born
singlet with an unpolarized spin-1/2 nucleus and decaying at rate k from all
spin states has a closed-form singlet yield. It shows a low-field dip,
saturation and Delta-g mixing, none of which is controlled by kT.
wA, wB: electron Zeeman frequencies; a: hyperfine coupling; k: decay rate;
gamma: random-field spin relaxation rate of each electron.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar

# Spin operators in the order electron A, electron B, nucleus
sx = np.array([[0, 1], [1, 0]], complex) / 2
sy = np.array([[0, -1j], [1j, 0]], complex) / 2
sz = np.array([[1, 0], [0, -1]], complex) / 2
one2, one8 = np.eye(2), np.eye(8)
SA = [np.kron(np.kron(s, one2), one2) for s in (sx, sy, sz)]
SB = [np.kron(np.kron(one2, s), one2) for s in (sx, sy, sz)]
NUC = [np.kron(np.kron(one2, one2), s) for s in (sx, sy, sz)]
SA_SB = sum(p @ q for p, q in zip(SA, SB))
SA_NUC = sum(p @ q for p, q in zip(SA, NUC))
P_SINGLET = one8 / 4 - SA_SB
P_TPM = one8 / 2 + 2 * SA[2] @ SB[2]
RHO_SINGLET = P_SINGLET / 2
RHO_TRIPLET = (one8 - P_SINGLET) / 6


def hamiltonian(wA, wB, a):
    return wA * SA[2] + wB * SB[2] + a * SA_NUC


def numeric_yield(wA, wB, a, k):
    """Singlet yield by diagonalizing the full eight-state Hamiltonian."""
    energy, vec = np.linalg.eigh(hamiltonian(wA, wB, a))
    proj = vec.conj().T @ P_SINGLET @ vec
    gaps = energy[:, None] - energy[None, :]
    return float(np.sum(abs(proj) ** 2 * k**2 / (k**2 + gaps**2)) / 2)


def liouville_yields(wA, wB, a, k, gamma=0.0, rho0=RHO_SINGLET):
    """Singlet and T(+/-) yields from the master equation."""
    H = hamiltonian(wA, wB, a)
    gen = -1j * (np.kron(H, one8) - np.kron(one8, H.T))
    for S in SA + SB:
        gen += gamma * (np.kron(S, S.T) - np.eye(64) / 4)
    X = np.linalg.solve(k * np.eye(64) - gen, rho0.reshape(-1))
    X = X.reshape(8, 8)
    return (k * np.trace(P_SINGLET @ X).real,
            k * np.trace(P_TPM @ X).real)


def spectrum(wA, wB, a):
    """Derived weights and frequencies of the singlet probability."""
    Om = np.hypot(wA, a)
    c2, s2 = (1 + wA / Om) / 2, (1 - wA / Om) / 2
    weights = np.array([3/8 + wA**2 / (8 * Om**2), a**2 / (8 * Om**2),
                        s2 / 4, c2 / 4, c2 / 4, s2 / 4])
    freqs = np.array([0, Om, (wA + a - Om) / 2 - wB,
                      (wA + a + Om) / 2 - wB, (wA - a + Om) / 2 - wB,
                      (wA - a - Om) / 2 - wB])
    return weights, freqs


def formula_yield(wA, wB, a, k):
    weights, freqs = spectrum(wA, wB, a)
    return float(np.sum(weights * k**2 / (k**2 + freqs**2)))


# Time propagation and quadrature against the derived spectrum
wA, wB, a, k = 0.7, 0.9, 1.0, 0.3
times = np.linspace(0, 80, 8001)
U = expm(-1j * hamiltonian(wA, wB, a) * times[1])
rho, prob = RHO_SINGLET.copy(), []
for _ in times:
    prob.append(np.trace(P_SINGLET @ rho).real)
    rho = U @ rho @ U.conj().T
prob = np.array(prob)
weights, freqs = spectrum(wA, wB, a)
assert np.allclose(prob, np.cos(np.outer(times, freqs)) @ weights, atol=1e-9)
quad = simpson(k * np.exp(-k * times) * prob, x=times)
assert abs(quad - formula_yield(wA, wB, a, k)) < 1e-7

# Closed yields, T(+/-) leakage and triplet birth against two numerical roads
for wA, wB, k in [(0, 0, .2), (.1, .1, .05), (2, 1.7, .6), (30, 29, .1)]:
    phi = formula_yield(wA, wB, 1.0, k)
    singlet, tpm = liouville_yields(wA, wB, 1.0, k)
    assert abs(phi - numeric_yield(wA, wB, 1.0, k)) < 1e-10
    assert abs(phi - singlet) < 1e-10
    assert abs(tpm - 1 / (4 * (k**2 + 1 + wA**2))) < 1e-10
    from_triplet = liouville_yields(wA, wB, 1.0, k, rho0=RHO_TRIPLET)[0]
    assert abs(from_triplet - (1 - phi) / 3) < 1e-10

# Controls: uniform precession alone does not mix singlet and triplet
assert abs(numeric_yield(5, 5, 0, .1) - 1) < 1e-10
assert abs(numeric_yield(5.2, 5, 0, .1) - (.5 + .5 * .01 / .05)) < 1e-10


def zero_field(k, a=1.0):
    return 5/8 + 3/8 * k**2 / (k**2 + a**2)


def plateau(k, a=1.0):
    return 1/2 + 1/2 * k**2 / (k**2 + a**2 / 4)


for k in (.05, .3, .9):
    assert abs(numeric_yield(0, 0, 1, k) - zero_field(k)) < 1e-10
    assert abs(numeric_yield(1e4, 1e4, 1, k) - plateau(k)) < 1e-6

# Low-field mechanism: F=1 levels of radical A split by wA/2
HA = 1e-3 * np.kron(sz, one2) + sum(np.kron(s, s) for s in (sx, sy, sz))
upper = np.linalg.eigvalsh(HA)[1:]
assert np.allclose(np.diff(upper), 0.5e-3, rtol=2e-3)
for ratio in (0.5, 2.0, 5.0):
    k, w = 1e-4, ratio * 1e-4
    limit = 3/8 + 1/4 * k**2 / (k**2 + w**2 / 4)
    assert abs(numeric_yield(w, w, 1, k) - limit) < 1e-5
k = 1e-4
low = minimize_scalar(lambda w: numeric_yield(w, w, 1, k),
                      bounds=(.002, .2), method="bounded",
                      options={"xatol": 1e-8})
assert abs(low.x / (8**0.25 * np.sqrt(k)) - 1) < 0.01
assert abs((low.fun - 3/8) / (k / np.sqrt(2)) - 1) < 0.01


# Initial curvature and the three lifetime thresholds
def initial_curvature(k, h=1e-3):
    return (numeric_yield(h, h, 1, k) - numeric_yield(0, 0, 1, k)) / h**2


for k in (.3, .6, 1.1):
    x = k**2
    expected = (4*x**2 - x - 1) / (16*x*(1 + x)**3)
    assert abs(initial_curvature(k) - expected) < 1e-4
k_dip = brentq(initial_curvature, .4, 1.5)
k_sign = brentq(lambda k: numeric_yield(1e4, 1e4, 1, k)
                - numeric_yield(0, 0, 1, k), .1, .8)
k_dg = brentq(lambda k: numeric_yield(1e5, 1e5 - .01, 1, k)
              - numeric_yield(1e5, 1e5, 1, k), .4, 1.5)
assert abs(k_dip - np.sqrt((1 + np.sqrt(17)) / 8)) < 1e-3
assert abs(k_sign - 1 / np.sqrt(8)) < 1e-4
assert abs(k_dg - np.sqrt(3) / 2) < 1e-3

# Worked model: frequencies in rad/us and fields in mT
gA, gB, a_field, temperature = 2.001, 2.000, 1.0, 300.0
mu_B = const.physical_constants["Bohr magneton"][0]
hartree = const.physical_constants["Hartree energy"][0]
unit = mu_B / const.hbar * 1e-9
a = gA * unit * a_field


def at_field(B, k):
    return numeric_yield(gA * unit * B, gB * unit * B, a, k)


print(f"g_A = {gA:.3f}, g_B = {gB:.3f} (dimensionless)")
print(f"hyperfine field = {a_field:.1f} mT")
print(f"hyperfine angular frequency a = {a:.2f} rad/us")
print(f"temperature = {temperature:.0f} K")
to_hartree = const.hbar * 1e6 / hartree
kT = const.k * temperature / hartree
zeeman = gA * unit * to_hartree
print(f"Zeeman energy of A at 1 mT = {zeeman:.3e} hartree")
print(f"kT = {kT:.3e} hartree")
print(f"Zeeman energy / kT = {zeeman / kT:.3e} (dimensionless)")

# Thermal singlet fraction; subtracting the identity avoids cancellation
beta = const.hbar * 1e6 / (const.k * temperature)
wA, wB = gA * unit, gB * unit
energy, vec = np.linalg.eigh(hamiltonian(wA, wB, a))
diag = np.einsum("im,ij,jm->m", vec.conj(), SA_SB, vec).real
shift = -np.sum(np.expm1(-beta * energy) * diag)
shift /= np.sum(np.exp(-beta * energy))
assert abs(shift / (-beta**2 * wA * wB / 16) - 1) < 1e-4
print(f"equilibrium singlet shift at 1 mT = {shift:.3e} (fraction)")
print(f"dip threshold k/a = {k_dip:.4f} (dimensionless)")
print(f"plateau sign threshold k/a = {k_sign:.4f} (dimensionless)")
print(f"Delta-g rise threshold k/a = {k_dg:.4f} (dimensionless)")

rates, dip_fields = {}, {}
for life in (100, 10):
    k = 1e3 / life
    rates[life] = k
    dip = minimize_scalar(lambda B: at_field(B, k), bounds=(0, 3),
                          method="bounded", options={"xatol": 1e-7})
    peak = minimize_scalar(lambda B: -at_field(B, k), bounds=(100, 3000),
                           method="bounded", options={"xatol": 1e-4})
    dip_fields[life] = dip.x
    phi0, phi30 = at_field(0, k), at_field(30, k)
    assert dip.fun < min(phi0, phi30) - 1e-4
    assert abs(at_field(20, k) - at_field(60, k)) < 2e-3
    assert -peak.fun > phi30 and at_field(1e4, k) < -peak.fun
    for B in (300, 1000, 3000, 10000):
        dw = (gA - gB) * unit * B
        high = .5 + .25 * sum(k**2 / (k**2 + (dw + s*a/2)**2)
                              for s in (-1, 1))
        assert abs(at_field(B, k) - high) < 5e-4
    print(f"--- lifetime {life} ns ---")
    print(f"k = {k:.1f} 1/us; k/a = {k/a:.4f} (dimensionless)")
    print(f"hbar k = {k * to_hartree:.3e} hartree")
    print(f"zero-field yield = {phi0:.4f}")
    print(f"dip: B = {dip.x:.3f} mT, yield = {dip.fun:.4f}")
    print(f"dip depth below zero field = {phi0 - dip.fun:.4f}")
    print(f"ideal plateau yield = {plateau(k, a):.4f}")
    print(f"Delta-g maximum: B = {peak.x:.1f} mT, yield = {-peak.fun:.4f}")
    width = np.hypot(a, k) / (gA * unit)
    print(f"T(+/-) half-width field = {width:.3f} mT")
assert at_field(30, rates[100]) < at_field(0, rates[100])
assert at_field(30, rates[10]) > at_field(0, rates[10])
print(f"long-lived limit, dip half-field 2k = "
      f"{2 * rates[100] / (gA * unit):.4f} mT (100 ns)")
resonance = a / (2 * (gA - gB) * unit)
print(f"field where Delta-omega = a/2: {resonance:.1f} mT")

print("B (mT) | singlet yield 100 ns | 10 ns | T(+/-) yield 100 ns")
for B in (0, .05, .1, .2, .5, 1, 2, 5, 30, 100, 300, 1000, 3000, 10000):
    tpm = liouville_yields(gA*unit*B, gB*unit*B, a, rates[100])[1]
    print(f"{B:8.2f} | {at_field(B, rates[100]):.4f} | "
          f"{at_field(B, rates[10]):.4f} | {tpm:.5f}")

# Field-independent relaxation much faster than the reaction removes the dip
k, B = rates[100], dip_fields[100]
depths = []
print("gamma/k | yield(0) - yield(dip field), lifetime 100 ns")
for ratio in (0, .1, 1, 10, 100):
    zero = liouville_yields(0, 0, a, k, ratio * k)[0]
    field = liouville_yields(gA*unit*B, gB*unit*B, a, k, ratio * k)[0]
    depths.append(zero - field)
    print(f"{ratio:7.1f} | {zero - field:.6f}")
assert depths[1] > 0.5 * depths[0]
assert abs(depths[-1]) < 0.01 * depths[0]
print("PASS")
```

Printed output:

```
g_A = 2.001, g_B = 2.000 (dimensionless)
hyperfine field = 1.0 mT
hyperfine angular frequency a = 175.97 rad/us
temperature = 300 K
Zeeman energy of A at 1 mT = 4.257e-09 hartree
kT = 9.500e-04 hartree
Zeeman energy / kT = 4.480e-06 (dimensionless)
equilibrium singlet shift at 1 mT = -1.254e-12 (fraction)
dip threshold k/a = 0.8002 (dimensionless)
plateau sign threshold k/a = 0.3536 (dimensionless)
Delta-g rise threshold k/a = 0.8660 (dimensionless)
--- lifetime 100 ns ---
k = 10.0 1/us; k/a = 0.0568 (dimensionless)
hbar k = 2.419e-10 hartree
zero-field yield = 0.6262
dip: B = 0.414 mT, yield = 0.4166
dip depth below zero field = 0.2096
ideal plateau yield = 0.5064
Delta-g maximum: B = 1000.0 mT, yield = 0.7508
T(+/-) half-width field = 1.002 mT
--- lifetime 10 ns ---
k = 100.0 1/us; k/a = 0.5683 (dimensionless)
hbar k = 2.419e-09 hartree
zero-field yield = 0.7165
dip: B = 0.577 mT, yield = 0.7068
dip depth below zero field = 0.0098
ideal plateau yield = 0.7818
Delta-g maximum: B = 857.7 mT, yield = 0.8142
T(+/-) half-width field = 1.150 mT
long-lived limit, dip half-field 2k = 0.1137 mT (100 ns)
field where Delta-omega = a/2: 1000.5 mT
B (mT) | singlet yield 100 ns | 10 ns | T(+/-) yield 100 ns
    0.00 | 0.6262 | 0.7165 | 0.24920
    0.05 | 0.5861 | 0.7164 | 0.24858
    0.10 | 0.5192 | 0.7158 | 0.24674
    0.20 | 0.4449 | 0.7138 | 0.23964
    0.50 | 0.4183 | 0.7072 | 0.19948
    1.00 | 0.4470 | 0.7166 | 0.12480
    2.00 | 0.4822 | 0.7502 | 0.04997
    5.00 | 0.5017 | 0.7754 | 0.00961
   30.00 | 0.5063 | 0.7818 | 0.00028
  100.00 | 0.5066 | 0.7828 | 0.00002
  300.00 | 0.5083 | 0.7896 | 0.00000
 1000.00 | 0.7508 | 0.8110 | 0.00000
 3000.00 | 0.5010 | 0.5798 | 0.00000
10000.00 | 0.5001 | 0.5066 | 0.00000
gamma/k | yield(0) - yield(dip field), lifetime 100 ns
    0.0 | 0.209615
    0.1 | 0.178483
    1.0 | 0.058869
   10.0 | 0.000249
  100.0 | -0.000000
PASS
```
